Upper confidence bound on a hit probability after zero hits

**QUESTION**

Atomic hydrogen is supplied to a round hole during plasma-assisted atomic layer deposition of a metal film. The hole has diameter 100 nm and depth 5000 nm. A particle simulation follows atoms from the mouth of the hole. They enter uniformly over the mouth with a cosine distribution: the fraction sent into solid angle dΩ at angle θ to the axis is cos θ dΩ/π. They fly in straight lines without meeting one another. At each collision with the side wall an atom is lost with probability s = 0.2; otherwise it leaves the wall with a cosine distribution about the local normal. A trajectory ends when the atom is lost, leaves through the mouth, or reaches the bottom disc. The last outcome is a hit, and its probability is p.

A run has N = 5000 independent trajectories, a number fixed in advance. The run gives no hits.

(a) Find the probability of this outcome for a given p. Explain why the estimate "p = 0 with standard error 0" is not evidence that p vanishes.

(b) Let p_U be the largest p for which a run without hits has probability at least 0.05. Find p_U, and show that it is approximately 3/N for large N. Bound the error of the approximation and examine small N.

(c) In what sense is p_U a 95 percent upper confidence bound? Extend the argument to runs that do give hits. Would 2/N serve as well? What changes for a two-sided interval?

(d) Suppose a programming fault makes the N trajectories consist of N/m independent ones, each repeated m times. What is the bound now?

(e) Find the probability of a direct flight from mouth to bottom. Set up an equation that includes re-emission from the wall, and compare its numerical solution with the bound.

(f) The partial pressure of atomic hydrogen at the mouth is 1 mTorr and the temperature is 500 K. What does the silent run say about the time needed for 5 atoms per nm² to arrive at the bottom? What does the bound leave out?

**MODEL ANSWERS**

**(a) The probability of silence**

One trajectory misses with probability 1 − p. The trajectories are independent and share the same p, so the probabilities multiply:

P(0 hits) = (1 − p)^N.

This is positive for every p below 1. A silent run is therefore possible when p is not zero, and it is likely when Np is small.

Regarded as a function of p, the expression (1 − p)^N is largest at p = 0. That is why the best single estimate, hits divided by trajectories, is 0/N = 0. The standard error of a measured fraction is √[p(1 − p)/N]. Its usual estimate replaces the unknown p by the measured fraction, here zero, and so returns zero. The true standard error is not zero unless p is 0 or 1. The recipe has failed because it takes the width of the distribution from the very estimate whose reliability is in doubt.

**(b) The bound and its size**

The function (1 − p)^N falls steadily as p rises, so the largest acceptable p is where it equals 0.05:

(1 − p_U)^N = 0.05.

Taking the N-th root gives

p_U = 1 − 0.05^(1/N).

Define c = ln 20 = 2.9957. Since 0.05 = e^(−c), this is

p_U = 1 − e^(−x), with x = c/N.

Two inequalities fix its size. First let

u(x) = x − 1 + e^(−x).

Then u(0) = 0 and u′(x) = 1 − e^(−x), which is positive for x > 0. Hence u(x) > 0, or 1 − e^(−x) < x. Next let

w(x) = 1 − e^(−x) − x + x²/2.

Then w(0) = 0 and w′(x) = e^(−x) − 1 + x = u(x) > 0. Hence w(x) > 0, or 1 − e^(−x) > x − x²/2. Putting x = c/N into both results,

c/N − c²/(2N²) < p_U < c/N < 3/N.

The last step uses c < 3. As N grows, the term in 1/N² becomes negligible beside c/N, so

p_U ≈ c/N ≈ 3/N.

The number 3 is the rounded value of ln 20. In terms of the expected number of hits, μ = Np, the probability of silence at large N is close to e^(−μ). It falls to 5 percent when about three hits were expected. For a general error probability α the same algebra gives p_U ≈ ln(1/α)/N; a 99 percent bound is thus about 4.6/N.

To find the relative error of 3/N, divide it by p_U ≈ (c/N)[1 − c/(2N)]:

3/(N p_U) − 1 ≈ (3/c − 1) + c/(2N) ≈ 0.0014 + 1.5/N.

The first term comes from rounding c to 3, the second from the curvature of the exponential. Direct evaluation gives:

N = 10: p_U = 0.259, while 3/N = 0.300, too high by 16 percent.
N = 100: p_U = 0.0295, while 3/N = 0.0300, too high by 1.6 percent.
N = 5000: p_U = 5.990 × 10⁻⁴, while 3/N = 6.000 × 10⁻⁴, too high by 0.17 percent.

The approximation errs on the cautious side, since 3/N exceeds p_U. For very small N it loses its use: at N = 1 the formula for p_U gives 0.95, whereas 3/N is 3, which is no probability.

**(c) What the 95 percent refers to**

The hit probability p is a fixed property of the model. What varies from run to run is the number of hits. Consider the rule "if the run is silent, state that p ≤ p_U". If p really is at most p_U, the statement is true whenever it is made. If p exceeds p_U, the statement is false, but it is made with probability

(1 − p)^N < (1 − p_U)^N = 0.05.

So, whatever p is, the rule produces a false statement in fewer than 5 percent of runs. This is not a 95 percent probability that p lies below p_U, given this silent run. Such a probability would require a prior distribution for p, and none has been supplied.

A full procedure must also say what to report after k hits. Let K be the random number of hits. For k < N define p_U(k) by

P(K ≤ k | p_U(k)) = 0.05,

and set p_U(N) = 1. For k = 0 this is the bound of part (b). The definition gives one value because P(K ≤ k | p) falls as p rises. To see this, give each trajectory a random number between 0 and 1 and call it a hit if the number is below p. Raising p can add hits but cannot remove any.

The reported bound is false when p > p_U(k), which means that P(K ≤ k | p) < 0.05. This cumulative probability grows with k, so the values of k that lead to a false report run from 0 up to some largest value k*. Their total probability is P(K ≤ k* | p), which is below 0.05. If there are no such values, a false report cannot occur. The procedure therefore covers the true p in at least 95 percent of runs.

The bound 2/N would not do. If p lies just above 2/N, a silent run occurs with probability close to

(1 − 2/N)^N ≈ e^(−2) = 0.135,

so the false statement would be made in about 13.5 percent of runs.

A central two-sided 95 percent interval allows 2.5 percent in each tail. Its upper end after silence solves (1 − p)^N = 0.025, which gives approximately ln 40/N = 3.69/N. The value 3/N belongs to the one-sided question "how large could p be?".

Choosing the run before seeing its result matters too. Suppose r independent runs are made and a silent one is picked out afterwards as the evidence. If each is silent with probability q, at least one is silent with probability 1 − (1 − q)^r, which exceeds q for r > 1. The 5 percent guarantee does not apply to a run selected in this way.

**(d) Repeated trajectories**

Copies of a trajectory share its fate and add no information. Silence now requires N/m independent misses:

P(0 hits) = (1 − p)^(N/m).

Setting this equal to 0.05 gives

p_U = 1 − 0.05^(m/N) ≈ 3m/N, if N/m is large.

The N in the bound is the number of independent trajectories. For N = 1000, m = 10 and p = 3/N = 0.003, the probability of silence is 0.997^100 = 0.74. With 1000 independent trajectories it would be about 0.05. Anyone who quoted 3/N without noticing the repetition would be relying on a silence that is in fact the usual outcome.

**(e) The hit probability of the model**

*Direct flight.* Let the hole have radius R and depth L. By the cosine law, the flow from a small area dA to another, dA′, a distance ℓ away, is cos θ cos θ′ dA dA′/(πℓ²) per unit emitted flux. Draw the sphere that passes through the rims of the mouth and the bottom. Its centre is halfway down the axis and its radius a satisfies a² = R² + L²/4. A chord of length ℓ meets the sphere at equal angles at its two ends, with cosine ℓ/(2a). Between two elements of the sphere the flow is therefore

(ℓ/2a)² dA dA′/(πℓ²) = dA dA′/(4πa²),

whatever their positions. Each disc cuts off a spherical cap of height a − L/2 and area 2πa(a − L/2). The straight lines joining the discs are the same lines that join the caps, and uniform cosine emission gives them the same density on either surface. If F is the probability of direct flight,

πR² F = [2πa(a − L/2)]²/(4πa²) = π(a − L/2)².

Measure lengths in hole diameters, so that R = 1/2 and L = x. Then a = √(x² + 1)/2 and

F(x) = [√(x² + 1) − x]².

For a deep hole √(x² + 1) − x ≈ 1/(2x), so F ≈ 1/(4x²) = R²/L². Here x = 5000/100 = 50, which gives F = 1.00 × 10⁻⁴.

*Re-emission.* Three further transfer functions follow from F. Atoms from the mouth that pass depth x without a wall collision form the fraction F(x), so the fraction landing on the wall per unit depth is

f(x) = −F′(x).

Exchange between two surfaces is equal in both directions per unit emitted flux. The disc has area π/4 and a wall ring of width dx has area π dx. Thus (π/4) f dx = π dx g, and the probability that an atom leaving the wall crosses to a disc at axial distance x is

g(x) = f(x)/4.

By the same subtraction as before, the probability per unit depth that it lands on the wall at axial distance x is

k(x) = −g′(x).

Let h(z) be the probability that an atom just re-emitted from the wall at depth z eventually reaches the bottom, at depth D = 50. It either flies there directly or lands on the wall, survives with probability 1 − s, and starts again:

h(z) = g(D − z) + (1 − s) ∫₀ᴰ k(|z − z′|) h(z′) dz′.

An atom entering at the mouth has the same two possibilities:

p = F(D) + (1 − s) ∫₀ᴰ f(z) h(z) dz.

The integral equation was solved by dividing the wall into 1200 equal rings, taking h constant on each, and solving the resulting linear equations. The result is p = 1.06 × 10⁻⁴; going from 600 to 1200 rings changed it by 0.002 percent. Direct flight supplies about 95 percent of this value.

*Comparison.* The bound 5.99 × 10⁻⁴ lies above p by a factor of 5.7. It is a limit and should not be read as an estimate. With this p the expected number of hits in a run is 5000 × 1.06 × 10⁻⁴ = 0.53, and

P(0 hits) = (1 − p)^5000 = 0.59.

Silence was the more likely outcome. In a simulation of 300 such runs, the first run was silent, as were 59.7 percent of all the runs. Together they gave 152 hits in 1.5 million trajectories, or p ≈ 1.01 × 10⁻⁴. The relative sampling error of that estimate is about 1/√152 = 8 percent, so it is consistent with the integral equation. Once these further runs exist, the pooled count is the better evidence, and the bound from the first run has served its purpose.

To have at least a 95 percent chance of seeing one or more hits, N must satisfy (1 − p)^N ≤ 0.05:

N ≥ c/[−ln(1 − p)] ≈ 3/p ≈ 28 400.

This is the rule of part (b) read backwards, and it gives a planning figure when the rough size of p is known.

**(f) What the bound says about the process**

The flux of a gas onto a plane, for pressure P, atomic mass M and temperature T, is

Φ = P/√(2πM k_B T).

With P = 1 mTorr = 0.133 Pa, M = 1.67 × 10⁻²⁷ kg and T = 500 K, Φ = 1.56 × 10⁴ atoms per nm² per second. The mouth and the bottom have equal areas, so the flux of first arrivals at the bottom is Φp. The time for n first arrivals per unit area is

t = n/(Φp).

An upper bound on p gives a lower bound on t. At p_U the bottom flux Φp_U, computed from unrounded values, is 9.4 per nm² per second, so

t ≥ 5/9.4 s = 0.53 s, at 95 percent confidence.

The value of p from part (e) gives 3.0 s, which respects this limit. Setting p = 0 would give an infinite time and the false conclusion that the bottom can never be supplied. The silent run places no upper limit on t, because it does not exclude arbitrarily small p. It can show that an exposure is too short, but it cannot show that one is long enough.

These times count each atom only at its first arrival. If the bottom re-emits atoms as the side wall does, with the same loss of 0.2, some of them return. The total number of arrivals is then about 40 percent higher, and the lower limit of 0.53 s falls to about 0.38 s.

The confidence bound covers sampling error within the stated model. It does not cover errors of the model itself. The hole is of the narrow, deep kind for which atomic layer deposition is used. The wall loss of 0.2, meant for recombination of hydrogen atoms on a metal, and the partial pressure of 1 mTorr are rough values; the second depends strongly on the plasma source, and t varies inversely with it. The effect on p of the wall loss and of several other assumptions can be sized by changing one at a time.

- **Wall loss.** Solving the integral equation with s = 0.1 raises p by 4.7 percent, and with s = 0.3 lowers it by 1.9 percent. These changes are small because, at such losses, most hits are direct flights. At much weaker loss, re-emitted atoms dominate: p is about 2.3 times its value at s = 0.2 when s = 0.01, and roughly 80 times when s = 0.001. A wall on which hydrogen atoms seldom recombine therefore needs its own calculation.
- **Film growth.** A film 5 nm thick on the side wall reduces the diameter to 90 nm. At fixed depth p falls by 19.5 percent, close to the 19 percent expected from F ≈ R²/L².
- **Gas collisions.** In a background gas at 0.1 Torr, the hard-sphere mean free path k_B T/(√2 π δ² P_gas), with a rough collision diameter δ = 0.3 nm, is 1.3 mm. The factor √2 is for partners of equal mass; a light atom in a heavier gas flies somewhat farther. The depth is only 0.4 percent of 1.3 mm, so straight flight is a good approximation.
- **Mirror-like reflection.** If one in five of the surviving wall collisions is specular, a simulation of one million trajectories gives p = 2.1 × 10⁻⁴, with a standard error of 7 percent. A mirror reflection preserves the velocity along the axis, so an atom that grazes the wall continues downward. The size of the effect can be checked by hand. Seen along the axis, such an atom flies along chords of equal length b, the first of them only in part, ub with u uniform between 0 and 1. It reaches the bottom with at most j reflections if tan θ < (j + u)b/L, which for a deep hole has probability (j + u)²b²/L². Averaging over u gives a result proportional to j² + j + 1/3, so exactly j reflections contribute 6j times the direct part F. Each reflection is survived and specular with probability q = 0.8 × 0.2 = 0.16. The sum is F[1 + 6q/(1 − q)²] = 2.36F, or 2.4 × 10⁻⁴, before any diffuse re-emission is counted. Diffuse re-emission raises this slightly, to about 2.5 × 10⁻⁴. The simulated value is therefore low, by between two and three of its standard errors, and the true p is about 2.4 times the diffuse value.

Mirror-like reflection of this size would shorten the 3.0 s to less than half. No increase in N would reveal it, because more trajectories reduce the sampling error and leave the assumed law of reflection untouched.
